# Milne's amplitude and phase for continuum orbitals in a Coulomb tail: a numerical check

```python
# Milne amplitude-phase method for a Coulomb tail (atomic units inside, eV and angstrom printed).
# Q = k^2 + 2Z/r - l(l+1)/r^2, E = k^2/2, eta = -Z/k.  Milne: y'' + Q y = y^-3, phi' = y^-2.
# Claims: the solution with a limit at infinity is y^2 = (F^2+G^2)/k, with F = sqrt(k) y sin(phi),
# G = sqrt(k) y cos(phi), phi - theta -> 0, theta = kr + (Z/k) ln 2kr - l pi/2 + sigma_l, phi(0)=0.
# For regular u: s = u/y, p = y u' - u y', C^2 = s^2 + p^2, d(C^2)/dr = 4 Vs u y p, and
# u_E = sqrt(2/pi) u / C = sqrt(2/pi) y sin(phi+delta) is normalised to delta(E-E').
# Method: Newton-Chebyshev collocation in x = 1/r on [0, 1/r0]; references: mpmath, ODE, Parseval.
# Model potential: V = -Z/r + Vs, Vs = -Nc exp(-r/a)/r.
import numpy as np, mpmath as mp, sympy as sp
from numpy.polynomial import chebyshev as ch
from scipy.integrate import solve_ivp
from scipy.special import loggamma
from scipy.constants import physical_constants as pc, angstrom

mp.mp.dps = 20
A0 = pc['Bohr radius'][0] / angstrom
HA = pc['Hartree energy in eV'][0]
pi = np.pi
wrap = lambda t: (t + pi) % (2 * pi) - pi


class Tail:
    def __init__(self, E, l, Z, r0, N=32):
        k = np.sqrt(2 * E); L = l * (l + 1); x0 = 1 / r0
        self.k, self.l, self.Z = k, l, Z
        t = -np.cos(pi * np.arange(N + 1) / N); x = x0 * (1 + t) / 2
        Vinv = np.linalg.inv(ch.chebvander(t, N))
        D = ch.chebvander(t, N - 1) @ ch.chebder(np.eye(N + 1), axis=0) @ Vinv * (2 / x0)
        M = (x**4)[:, None] * (D @ D) + (2 * x**3)[:, None] * D
        Q = k * k + 2 * Z * x - L * x * x
        assert Q.min() > 0
        y = Q**-0.25; self.steps = []
        for _ in range(20):
            dy = np.linalg.solve(M + np.diag(Q + 3 / y**4), -(M @ y + Q * y - 1 / y**3))
            y = y + dy; self.steps.append(np.max(np.abs(dy / y)))
            if self.steps[-1] < 1e-10:
                break
        assert self.steps[-1] < 1e-10
        self.b2 = -L / (2 * k) - Z * Z / (2 * k**3)
        g = np.empty(N + 1); g[0] = self.b2
        g[1:] = (1 / y[1:]**2 - k - Z * x[1:] / k) / x[1:]**2
        self.Y = ch.Chebyshev(Vinv @ y, domain=[0, x0]); self.dY = self.Y.deriv()
        self.Ig = ch.Chebyshev(Vinv @ g, domain=[0, x0]).integ(lbnd=0)
        self.sigma = loggamma(l + 1 - 1j * Z / k).imag

    def y(self, r): return self.Y(1 / r)
    def dy(self, r): return -self.dY(1 / r) / r**2
    def theta(self, r):
        return self.k * r + self.Z / self.k * np.log(2 * self.k * r) - self.l * pi / 2 + self.sigma
    def phi(self, r): return self.theta(r) - self.Ig(1 / r)
    def match(self, r, u, du):
        s = u / self.y(r); p = self.y(r) * du - u * self.dy(r)
        return s, p, np.hypot(s, p)


def FG(l, Z, k, r):
    return float(mp.coulombf(l, -Z / k, k * r)), float(mp.coulombg(l, -Z / k, k * r))


Z, l, Nc = 1, 1, 10
E_eV, a_A, r0_A = 2.0, 0.25, 8.0
E, a, r0, L = E_eV / HA, a_A / A0, r0_A / A0, l * (l + 1)
Qf = lambda r, En: 2 * En + 2 * Z / r - L / r**2
Vs = lambda r, nc: -nc * np.exp(-r / a) / r


def regular(En, nc, r_end, scale=1.0, extra=None):
    # regular solutions u -> scale*r^(l+1); last component integrates extra(u) over r
    En = np.atleast_1d(En); n = len(En); rs = 1e-5; c1 = -(Z + nc) / (l + 1)
    one = np.ones(n) * scale
    start = np.concatenate([one * rs**(l + 1) * (1 + c1 * rs),
                            one * rs**l * ((l + 1) + (l + 2) * c1 * rs), [0.0]])
    def f(r, v):
        u = v[:n]
        return np.concatenate([v[n:2 * n], -(Qf(r, En) - 2 * Vs(r, nc)) * u,
                               [extra(u) if extra else 0.0]])
    atol = np.full(2 * n + 1, 1e-22); atol[-1] = 1e-13
    sol = solve_ivp(f, (rs, r_end), start, method='DOP853', rtol=1e-11, atol=atol,
                    dense_output=(n == 1))
    assert sol.success
    return sol


T = Tail(E, l, Z, r0); k = T.k
# amplitude and phase against mpmath over a scan of energy, l and charge
worst_y = worst_phi = 0.0
cases = [(e, ll, zz) for e in (0.5, 2.0, 10.0) for ll in (0, 1, 3) for zz in (1, 2)] + [(10.0, 1, -1)]
for e, ll, zz in cases:
    S = Tail(e / HA, ll, zz, r0)
    F, G = FG(ll, zz, S.k, r0)
    worst_y = max(worst_y, abs(S.y(r0) / np.sqrt((F * F + G * G) / S.k) - 1))
    worst_phi = max(worst_phi, abs(wrap(S.phi(r0) - np.arctan2(F, G))))
assert worst_y < 1e-8 and worst_phi < 1e-7
for r in (1.37 * r0, 5.1 * r0):
    F, G = FG(l, Z, k, r)
    assert abs(np.sqrt(k) * T.y(r) * np.sin(T.phi(r)) - F) < 1e-8
    assert abs(np.sqrt(k) * T.y(r) * np.cos(T.phi(r)) - G) < 1e-8
ymp = lambda r: mp.sqrt((mp.coulombf(l, -Z / k, k * r)**2 + mp.coulombg(l, -Z / k, k * r)**2) / k)
y_ref = float(ymp(r0))
assert abs(T.dy(r0) / float(mp.diff(ymp, r0)) - 1) < 1e-7
Ns = (2, 4, 8, 16)
errN = [abs(Tail(E, l, Z, r0, N).y(r0) / y_ref - 1) for N in Ns]
assert errN[0] > errN[1] > errN[2] and errN[3] < 1e-10
# asymptotic series for y^2 and the 1/r^2 coefficient of w
an = [1 / k, -Z / k**3]
for m in range(1, 60):
    an.append((-4 * Z * (2 * m + 1) * an[m] + m * ((2 * l + 1)**2 - m * m) * an[m - 1])
              / (4 * k * k * (m + 1)))
assert abs(sum(an[n] / 100.0**n for n in range(21)) / float(ymp(100.0))**2 - 1) < 1e-12
terms = np.abs([an[n] / an[0] / r0**n for n in range(61)])
assert terms[60] > 1
assert abs((1 / float(ymp(1000.0))**2 - k - Z / (k * 1000)) * 1e6 / T.b2 - 1) < 0.02
# ripple law of a wrongly started solution, by direct integration of the nonlinear equation
milne = lambda r, v: [v[1], 1 / v[0]**3 - Qf(r, E) * v[0], 1 / v[0]**2]
eps = 0.05; sq = (1 + eps)**2; rr = np.linspace(r0, 6 * r0, 200)
so = solve_ivp(milne, (r0, rr[-1]), [(1 + eps) * T.y(r0), (1 + eps) * T.dy(r0), 0],
               method='DOP853', rtol=1e-11, atol=1e-13, t_eval=rr)
psi = T.phi(rr) - T.phi(r0); ratio = so.y[0]**2 / T.y(rr)**2
ripple_err = np.max(np.abs(ratio - (sq * np.cos(psi)**2 + np.sin(psi)**2 / sq)))
assert ripple_err < 1e-7
# inward integration: the phase reaches zero at the origin, which tests the branch of sigma_l
si = solve_ivp(milne, (r0, 1e-3), [T.y(r0), T.dy(r0), T.phi(r0)], method='DOP853',
               rtol=1e-12, atol=1e-13)
assert abs(si.y[2, -1]) < 1e-7
# worked example: matching, constancy of C, two-point matching to F and G
sol = regular(E, Nc, 3 * r0)
u0, du0 = sol.sol(r0)[:2]
s0, p0, C = T.match(r0, u0, du0)
spread = max(abs(T.match(r, *sol.sol(r)[:2])[2] / C - 1) for r in (1.3 * r0, 2.1 * r0, 2.9 * r0))
assert spread < 1e-7
us = sol.sol(np.geomspace(1e-4, r0, 4000))[0]
nodes = int(np.sum(us[1:] * us[:-1] < 0))
delta = nodes * pi + np.arctan2(s0, p0) % pi - T.phi(r0)
r1 = r0 + 3.0
cF, cG = np.linalg.solve(np.array([FG(l, Z, k, r0), FG(l, Z, k, r1)]), [u0, sol.sol(r1)[0]])
C_ref = np.sqrt(k) * np.hypot(cF, cG)
assert abs(C / C_ref - 1) < 1e-7 and abs(wrap(delta - np.arctan2(cG, cF))) < 1e-7
# drift law when matching where the short-range part is still present
re = 2.0 / A0; Te = Tail(E, l, Z, re)
Ce = Te.match(re, *sol.sol(re)[:2])[2]
tg, wg = np.polynomial.legendre.leggauss(80); rg = re + (r0 - re) * (tg + 1) / 2
ug, dug = sol.sol(rg)[:2]
drift = (r0 - re) / 2 * np.sum(wg * 4 * Vs(rg, Nc) * ug * Te.y(rg) * Te.match(rg, ug, dug)[1])
assert abs((C**2 - Ce**2) / drift - 1) < 1e-4
# pure Coulomb orbital normalised at r0, compared at an inner radius
sc = regular(E, 0, r0); s_c, p_c, C_c = T.match(r0, *sc.y[:2, -1])
uc = np.sqrt(2 / pi) * sc.sol(re)[0] / C_c
assert abs(uc - np.sqrt(2 / (pi * k)) * FG(l, Z, k, re)[0]) < 1e-8
assert abs(wrap(np.arctan2(s_c, p_c) - T.phi(r0))) < 1e-7
# cruder amplitudes
rsym = sp.symbols('r', positive=True); Qs = 2 * E + 2 * Z / rsym - L / rsym**2
yw0 = Qs**sp.Rational(-1, 4); yw1 = (Qs + sp.diff(yw0, rsym, 2) / yw0)**sp.Rational(-1, 4)
approx = [('plane asymptote', k**-0.5, 0.0)]
for name, ex in (('WKB0', yw0), ('WKB1', yw1)):
    approx.append((name, float(ex.subs(rsym, r0)), float(sp.diff(ex, rsym).subs(rsym, r0))))
ey = [yy / y_ref - 1 for _, yy, _ in approx]
eC = [np.hypot(u0 / yy, yy * du0 - u0 * dd) / C_ref - 1 for _, yy, dd in approx]
assert abs(ey[0]) > 10 * abs(ey[1]) and abs(ey[1]) > 10 * abs(ey[2])
# Wronskian identity for two energies
E2 = np.array([E, 1.5 * E]); sw = regular(E2, Nc, 40.0, extra=lambda u: u[0] * u[1])
ua, ub, da, db, ov = sw.y[:, -1]
assert abs(ov / (-(da * ub - ua * db) / (2 * (E2[0] - E2[1]))) - 1) < 1e-6
# Parseval test of the energy normalisation with a Gaussian energy packet
Ec, sg = 4.0 / HA, 0.5 / HA; nE = 96; Rp = 220.0
te, we = np.polynomial.legendre.leggauss(nE); En = Ec + 6 * sg * te
gw = 6 * sg * we * np.exp(-(En - Ec)**2 / (2 * sg * sg))
first = regular(En, Nc, r0).y[:, -1]
Cs = np.array([Tail(En[i], l, Z, r0).match(r0, first[i], first[nE + i])[2] for i in range(nE)])
norm_r = regular(En, Nc, Rp, scale=np.sqrt(2 / pi) / Cs, extra=lambda u: (gw @ u)**2).y[-1, -1]
norm_E = sg * np.sqrt(pi)
assert abs(norm_r / norm_E - 1) < 1e-6

uA = A0**(l + 1); toE = 1 / np.sqrt(HA * A0); c0 = np.sqrt(2 / pi)
print(f"Z = {Z}, Nc = {Nc}, l = {l}, a = {a_A} A, E = {E_eV} eV, r0 = {r0_A} A")
print(f"bohr = {A0:.6f} A, hartree = {HA:.5f} eV")
print(f"k = {k / A0:.6f} 1/A, eta = {-Z / k:.6f}, k r0 = {k * r0:.6f}")
print(f"2Z/k^2 = {2 * Z / k**2 * A0:.4f} A, Vs(r0) = {Vs(r0, Nc) * HA:.2e} eV")
print(f"Q(r0) = {Qf(r0, E) / A0**2:.6f} 1/A^2, b2 = {T.b2 * A0:.5f} A")
print(f"sigma_l = {T.sigma:.6f} rad")
print("Newton relative steps (N=32): " + ", ".join(f"{v:.1e}" for v in T.steps))
for N, e in zip(Ns, errN):
    print(f"N = {N}: relative error of y(r0) = {e:.1e}")
print(f"scan of {len(cases)} cases: worst y error {worst_y:.1e}, worst phase error {worst_phi:.1e} rad")
print(f"1/r series at r0: smallest relative term {terms.min():.1e} at n = {terms.argmin()}")
print(f"y(inf) = {np.sqrt(A0 / k):.6f} A^1/2, y(r0) = {T.y(r0) * np.sqrt(A0):.6f} A^1/2")
print(f"y'(r0) = {T.dy(r0) / np.sqrt(A0):.6f} A^-1/2, w(r0) = {1 / T.y(r0)**2 / A0:.6f} 1/A")
print(f"theta(r0) = {T.theta(r0):.6f} rad, phi - theta = {T.phi(r0) - T.theta(r0):.6f} rad")
print(f"phi(r0) = {T.phi(r0):.6f} rad, phi at {1e-3 * A0:.1e} A = {si.y[2, -1]:.1e} rad")
print(f"ripple, eps = {eps}: Y^2/y^2 from {ratio.min():.4f} to {ratio.max():.4f}, law error {ripple_err:.1e}")
print(f"raw u -> (r/A)^2: u(r0) = {u0 * uA:.6e}, u'(r0) = {du0 * uA / A0:.6e} 1/A")
print(f"s = {s0 * uA / np.sqrt(A0):.6e} A^-1/2, p = {p0 * uA / np.sqrt(A0):.6e} A^-1/2")
print(f"C = {C * uA / np.sqrt(A0):.6e} A^-1/2, from F,G matching {C_ref * uA / np.sqrt(A0):.6e} A^-1/2")
print(f"relative spread of C up to 2.9 r0 = {spread:.1e}")
print(f"nodes of u below r0 = {nodes}, phi + delta = {T.phi(r0) + delta:.6f} rad")
print(f"delta = {delta:.6f} rad, delta/pi = {delta / pi:.6f}, delta mod pi = {delta % pi:.6f} rad")
print(f"sqrt(2m/(pi hbar^2)) = {c0 / (np.sqrt(HA) * A0):.6f} eV^-1/2 A^-1")
print(f"u_E(r0) = {c0 * u0 / C * toE:.6f} eV^-1/2 A^-1/2 = {c0 * u0 / C:.6f} a.u.")
print(f"envelope at r0 = {c0 * T.y(r0) * toE:.6f} eV^-1/2 A^-1/2 = {c0 * T.y(r0):.6f} a.u.")
print(f"envelope at infinity = {c0 / np.sqrt(k) * toE:.6f} eV^-1/2 A^-1/2 = {c0 / np.sqrt(k):.6f} a.u.")
print(f"u_E/r^2 at origin = {c0 / C * toE / uA:.5f} eV^-1/2 A^-5/2 = {c0 / C:.5f} a.u.")
for (name, yy, _), e1, e2 in zip(approx, ey, eC):
    print(f"{name}: y = {yy * np.sqrt(A0):.6f} A^1/2, rel. error y {e1:.2e}, C {e2:.2e}")
print(f"matching at 2 A: Vs = {Vs(re, Nc) * HA:.4f} eV, rel. error of C = {Ce / C - 1:.3e}")
print(f"relative drift of C^2: direct {(C**2 - Ce**2) / C**2:.4e}, from law {drift / C**2:.4e}")
print(f"pure Coulomb u_E(2 A) = {uc * toE:.6f} eV^-1/2 A^-1/2")
print(f"packet: centre {Ec * HA:.1f} eV, width {sg * HA:.1f} eV, {nE} energies, R = {Rp * A0:.1f} A")
print(f"int Phi^2 dr = {norm_r * HA:.7f} eV, int g^2 dE = {norm_E * HA:.7f} eV")
print("no test failed")
```

Running it gives:

```
Z = 1, Nc = 10, l = 1, a = 0.25 A, E = 2.0 eV, r0 = 8.0 A
bohr = 0.529177 A, hartree = 27.21139 eV
k = 0.724525 1/A, eta = -2.608227, k r0 = 5.796202
2Z/k^2 = 7.1998 A, Vs(r0) = -2.28e-13 eV
Q(r0) = 0.966118 1/A^2, b2 = -6.07491 A
sigma_l = -1.850167 rad
Newton relative steps (N=32): 5.6e-04, 4.4e-07, 2.6e-13
N = 2: relative error of y(r0) = 4.0e-04
N = 4: relative error of y(r0) = 3.5e-05
N = 8: relative error of y(r0) = 2.6e-08
N = 16: relative error of y(r0) = 1.3e-15
scan of 19 cases: worst y error 2.4e-11, worst phase error 2.4e-11 rad
1/r series at r0: smallest relative term 1.1e-03 at n = 12
y(inf) = 1.174825 A^1/2, y(r0) = 1.009217 A^1/2
y'(r0) = 0.013263 A^-1/2, w(r0) = 0.981817 1/A
theta(r0) = 8.766307 rad, phi - theta = 0.641482 rad
phi(r0) = 9.407789 rad, phi at 5.3e-04 A = 2.4e-09 rad
ripple, eps = 0.05: Y^2/y^2 from 0.9070 to 1.1025, law error 7.0e-11
raw u -> (r/A)^2: u(r0) = -3.685296e-03, u'(r0) = 1.698730e-02 1/A
s = -3.651639e-03 A^-1/2, p = 1.719275e-02 A^-1/2
C = 1.757627e-02 A^-1/2, from F,G matching 1.757627e-02 A^-1/2
relative spread of C up to 2.9 r0 = 2.7e-11
nodes of u below r0 = 3, phi + delta = 12.357087 rad
delta = 2.949297 rad, delta/pi = 0.938790, delta mod pi = 2.949297 rad
sqrt(2m/(pi hbar^2)) = 0.289044 eV^-1/2 A^-1
u_E(r0) = -0.060605 eV^-1/2 A^-1/2 = -0.229977 a.u.
envelope at r0 = 0.291708 eV^-1/2 A^-1/2 = 1.106940 a.u.
envelope at infinity = 0.339576 eV^-1/2 A^-1/2 = 1.288584 a.u.
u_E/r^2 at origin = 16.44512 eV^-1/2 A^-5/2 = 17.47492 a.u.
plane asymptote: y = 1.174825 A^1/2, rel. error y 1.64e-01, C 1.49e-01
WKB0: y = 1.008654 A^1/2, rel. error y -5.58e-04, C -4.85e-04
WKB1: y = 1.009225 A^1/2, rel. error y 7.83e-06, C 6.69e-06
matching at 2 A: Vs = -0.0242 eV, rel. error of C = -3.009e-04
relative drift of C^2: direct 6.0162e-04, from law 6.0162e-04
pure Coulomb u_E(2 A) = 0.108080 eV^-1/2 A^-1/2
packet: centre 4.0 eV, width 0.5 eV, 96 energies, R = 116.4 A
int Phi^2 dr = 0.8862269 eV, int g^2 dE = 0.8862269 eV
no test failed
```
